**Least-squares force constant in a thermal double well**

For classical canonical sampling of $V=E_b[(x/u_0)^2-1]^2$, the program asserts that the least-squares line $F\approx-kx$ has $k=k_BT/\langle x^2\rangle$. Here $x$ is the displacement, $E_b$ the barrier, $u_0$ the well position and $k_BT$ the thermal energy. Quadrature is compared with the closed form and its cold and hot limits, and Metropolis samples are compared with the predicted constants and statistical errors. Further assertions cover one-well and uniform sampling, the variational harmonic constant for Gaussians centred at $x=0$, the quantum virial relation and the mean-field response of coupled cells. At 300 K the output gives $k=31.4$ eV/nm² by quadrature and $31.5\pm0.5$ eV/nm² from 100,000 sampled forces. Quantum motion raises the fitted constant by 7% at that temperature. With the chosen coupling between cells, the classical mean-field value of the uniform-mode stiffness in the ordered state is 797 eV/nm² at 300 K, so the isolated-cell constant must not be read as that stiffness.

## Numerical verification

```python
"""Result under test: for classical canonical sampling in the double well
    V(x) = Eb*((x/u0)**2 - 1)**2,   F = -dV/dx,
the least-squares line F ~ -k*x has k = kT/<x^2>.
x: oxygen displacement (nm); Eb: barrier (eV per cell); u0: well position (nm);
kT: thermal energy (eV); k: force constant (eV/nm^2); <...>: thermal average.
Also tested: closed form and limits, sampling errors, one-well sampling,
non-canonical sampling, the centred variational harmonic constant, quantum motion,
and mean-field coupling between cells.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma

Eb = 0.1                  # eV, round model value
u0 = 0.03                 # nm, round model value
coupling = 700.0          # eV/nm^2, total spring to neighbouring cells
oxygen_mass_u = 15.999    # atomic mass units
temperatures = (300.0, 700.0, 1300.0)
kB = const.k / const.e
to_newton_per_m = const.e * 1e18
mass = 4 * oxygen_mass_u * const.atomic_mass
a = 4 * Eb / u0**2        # minus the curvature at the barrier
b = 4 * Eb / u0**4        # V = Eb - a x^2/2 + b x^4/4
rng = np.random.default_rng(20)


def energy(x):
    return Eb * ((x / u0)**2 - 1)**2


def force(x):
    return -a * x * ((x / u0)**2 - 1)


def curvature(x):
    return a * (3 * (x / u0)**2 - 1)


def boltzmann_grid(T, potential=energy, half=False):
    """Positions, normalized density, and Simpson probabilities."""
    kT = kB * T
    reach = u0 * np.sqrt(1 + np.sqrt(45 * kT / Eb))
    x = np.linspace(0.0 if half else -reach, reach, 8001)
    w = np.ones_like(x)
    w[1:-1:2] = 4
    w[2:-1:2] = 2
    w *= (x[1] - x[0]) / 3
    e = potential(x)
    density = np.exp(-(e - e.min()) / kT)
    density /= np.sum(w * density)
    return x, density, w * density


def fit_stiffness(x, f, weight, intercept=False):
    """Minus the slope of the weighted least-squares line."""
    columns = [x, np.ones_like(x)] if intercept else [x]
    root = np.sqrt(weight)
    design = np.column_stack(columns) * root[:, None]
    return -np.linalg.lstsq(design, f * root, rcond=None)[0][0]


def error_per_sample(x, prob, k):
    """Standard errors times sqrt(N): force fit, and kT/mean(x^2)."""
    x2 = np.sum(prob * x**2)
    by_force = np.sqrt(np.sum(prob * x**2 * (force(x) + k * x)**2)) / x2
    by_square = k * np.sqrt(np.sum(prob * x**4) - x2**2) / x2
    return by_force, by_square


def metropolis(T, walkers=100000, steps=200):
    """One final position from each of many independent walkers."""
    x = rng.uniform(-1.5 * u0, 1.5 * u0, walkers)
    e = energy(x)
    for _ in range(steps):
        trial = x + 2 * u0 * rng.uniform(-1, 1, walkers)
        e_trial = energy(trial)
        chance = np.exp(np.minimum(0.0, -(e_trial - e) / (kB * T)))
        accept = rng.random(walkers) < chance
        x = np.where(accept, trial, x)
        e = np.where(accept, e_trial, e)
    return x


def quantum_levels(points):
    """Eigenstates in the well on a sinc grid."""
    x = np.linspace(-0.08, 0.08, points)
    h = x[1] - x[0]
    unit = const.hbar**2 / (2 * mass) / const.e * 1e18 / h**2
    gap = np.subtract.outer(np.arange(points), np.arange(points))
    safe = np.where(gap == 0, 1, gap)
    sign = 1 - 2 * (np.abs(gap) % 2)
    kinetic = unit * np.where(gap == 0, np.pi**2 / 3, 2.0 * sign / safe**2)
    levels, states = np.linalg.eigh(kinetic + np.diag(energy(x)))
    return x, levels, states


# force and curvature agree with finite differences of the energy
probe = np.array([-0.05, -0.02, 0.01, 0.04])
d = 1e-6
assert np.allclose(force(probe), -(energy(probe + d) - energy(probe - d)) / (2 * d),
                   rtol=1e-6)
assert np.allclose(curvature(probe), -(force(probe + d) - force(probe - d)) / (2 * d),
                   rtol=1e-6)

qx, levels, states = quantum_levels(401)
_, levels_other, _ = quantum_levels(321)
splitting = levels[1] - levels[0]
assert abs((levels_other[1] - levels_other[0]) / splitting - 1) < 0.05

print(f"barrier Eb = {Eb:.3f} eV, well position u0 = {u0:.3f} nm")
print(f"moving mass = {mass / const.atomic_mass:.3f} u")
print(f"curvature at barrier = {curvature(0.0):.1f} eV/nm^2")
print(f"curvature in well = {curvature(u0):.1f} eV/nm^2")

quantum_excess = []
for T in temperatures:
    kT = kB * T
    x, density, prob = boltzmann_grid(T)
    x2 = np.sum(prob * x**2)
    k = fit_stiffness(x, force(x), prob)
    assert abs(k * x2 / kT - 1) < 1e-8
    assert abs(fit_stiffness(x, force(x), prob, True) / k - 1) < 1e-8

    # closed form with parabolic cylinder functions
    z = np.sqrt(2 * Eb / kT)
    ratio = float(mp.pcfd(-1.5, -z) / mp.pcfd(-0.5, -z))
    assert abs(u0**2 / (2 * z) * ratio / x2 - 1) < 1e-8

    # explained fraction of the force variance
    f2 = np.sum(prob * force(x)**2)
    explained = 1 - np.sum(prob * (force(x) + k * x)**2) / f2
    mean_curvature = np.sum(prob * curvature(x))
    assert abs(explained - k / mean_curvature) < 1e-8

    # Metropolis samples: both estimators and their errors
    s = metropolis(T)
    n = s.size
    k_force = fit_stiffness(s, force(s), np.ones(n))
    k_square = kT / np.mean(s**2)
    err_force, err_square = error_per_sample(x, prob, k)
    assert abs(k_force - k) < 5 * err_force / np.sqrt(n)
    assert abs(k_square - k) < 5 * err_square / np.sqrt(n)
    g = s.reshape(250, 400)
    group_force = -np.sum(g * force(g), axis=1) / np.sum(g**2, axis=1)
    group_square = kT / np.mean(g**2, axis=1)
    assert abs(np.std(group_force) * 20 / err_force - 1) < 0.2
    assert abs(np.std(group_square) * 20 / err_square - 1) < 0.2

    # sampling restricted to the side x > 0
    hx, hdens, hprob = boltzmann_grid(T, half=True)
    m = np.sum(hprob * hx)
    var = np.sum(hprob * (hx - m)**2)
    k_side = fit_stiffness(hx, force(hx), hprob, True)
    assert abs(k_side / (kT * (1 - m * hdens[0]) / var) - 1) < 1e-6
    assert abs(fit_stiffness(hx, force(hx), hprob) / k - 1) < 1e-6

    # variational harmonic constant: minimize the upper bound on the free energy
    # among Gaussians centred at x = 0; a displaced one can make this upper bound tighter
    nodes, gw = np.polynomial.hermite_e.hermegauss(12)
    gw = gw / gw.sum()
    bound = minimize_scalar(
        lambda q: 0.5 * kT * np.log(q) + np.sum(gw * energy(nodes * np.sqrt(kT / q))),
        bounds=(1.0, 5000.0), method="bounded", options={"xatol": 1e-7})
    k_var = (-a + np.sqrt(a**2 + 12 * b * kT)) / 2
    assert abs(bound.x / k_var - 1) < 1e-4

    # quantum thermal averages
    pop = np.exp(-(levels - levels[0]) / kT)
    pop /= pop.sum()
    qprob = states**2 @ pop
    kinetic = pop @ levels - qprob @ energy(qx)
    k_quantum = fit_stiffness(qx, force(qx), qprob)
    q_x2 = qprob @ qx**2
    assert abs(k_quantum * q_x2 / (2 * kinetic) - 1) < 1e-6
    quantum_excess.append(2 * kinetic / kT - 1)

    print(f"T = {T:.0f} K: kT = {kT:.5f} eV, <x^2> = {x2:.4e} nm^2")
    print(f"  k exact = {k:.3f} eV/nm^2 = {k * to_newton_per_m:.3f} N/m")
    print(f"  k force fit = {k_force:.3f} +- {err_force / np.sqrt(n):.3f} eV/nm^2")
    print(f"  k from x^2 = {k_square:.3f} +- {err_square / np.sqrt(n):.3f} eV/nm^2")
    print(f"  sampled -<xF> = {-np.mean(s * force(s)):.5f} eV")
    print(f"  samples for 1% error, force fit = {(100 * err_force / k)**2:.3g}")
    print(f"  samples for 1% error, from x^2 = {(100 * err_square / k)**2:.3g}")
    print(f"  explained fraction of force variance = {explained:.4f}")
    print(f"  one-side fit with intercept = {k_side:.1f} eV/nm^2")
    print(f"  centred variational constant = {k_var:.2f} eV/nm^2")
    thz = np.sqrt(k * to_newton_per_m / mass) / (2 * np.pi) / 1e12
    print(f"  sqrt(k/M)/(2 pi) = {thz:.3f} THz")
    print(f"  quantum fit = {k_quantum:.3f} eV/nm^2, 2<K>/kT = {2 * kinetic / kT:.4f}")

assert quantum_excess[0] > quantum_excess[1] > quantum_excess[2] > 0

# cold and hot limits
T_cold = 10.0
t = kB * T_cold / Eb
x, _, prob = boltzmann_grid(T_cold)
k_cold = fit_stiffness(x, force(x), prob)
assert abs(k_cold / (kB * T_cold / u0**2) - (1 + t / 4)) < t**2
cold_force, cold_square = error_per_sample(x, prob, k_cold)
assert abs(cold_force / cold_square * t / 4 - 1) < 0.05
T_hot = 1e9               # mathematical limit only
x, _, prob = boltzmann_grid(T_hot)
k_hot = np.sqrt(Eb * kB * T_hot) / u0**2 * gamma(0.25) / gamma(0.75)
assert abs(fit_stiffness(x, force(x), prob) / k_hot - 1) < 2e-3

# a training set of uniformly spread displacements is not canonical
L = 0.045
ux = np.linspace(-L, L, 20001)
uw = np.ones_like(ux)
uw[[0, -1]] = 0.5
k_uniform = fit_stiffness(ux, force(ux), uw)
assert abs(k_uniform / (a * (3 * L**2 / (5 * u0**2) - 1)) - 1) < 1e-5
print(f"uniform sampling to {L:.3f} nm: k = {k_uniform:.2f} eV/nm^2")

print(f"lowest level above well bottom = {levels[0] * 1000:.2f} meV")
print(f"tunnel splitting = {splitting:.1e} eV")
spacing = (levels[2] - levels[0]) * const.e / const.h / 1e12
print(f"level spacing in well = {spacing:.3f} THz")


# mean-field coupling between cells
def coupled_grid(T, mean, pull=0.0):
    return boltzmann_grid(
        T, lambda y: energy(y) + 0.5 * coupling * (y - mean)**2 - pull * y)


def cell_mean(T, mean, pull=0.0):
    y, _, p = coupled_grid(T, mean, pull)
    return np.sum(p * y)


def ordered_mean(T, pull=0.0):
    return brentq(lambda q: cell_mean(T, q, pull) - q, 0.004, 0.05, xtol=1e-14)


def stiffness_above_order(T):
    y, _, p = coupled_grid(T, 0.0)
    return kB * T / np.sum(p * y**2) - coupling


T_order = brentq(stiffness_above_order, 300.0, 20000.0)
seed = 1e-4
assert cell_mean(0.95 * T_order, seed) > seed > cell_mean(1.05 * T_order, seed)
print(f"coupling spring = {coupling:.0f} eV/nm^2")
print(f"mean-field ordering temperature = {T_order:.0f} K")
for T in (temperatures[0], temperatures[-1]):
    mean = ordered_mean(T)
    y, _, p = coupled_grid(T, mean)
    total_force = force(y) - coupling * (y - mean)
    k_origin = fit_stiffness(y, total_force, p)
    k_mean = fit_stiffness(y, total_force, p, True)
    assert abs(k_origin * np.sum(p * y**2) / (kB * T) - 1) < 1e-6
    assert abs(k_mean * np.sum(p * (y - mean)**2) / (kB * T) - 1) < 1e-6
    pull = 0.01
    response = (ordered_mean(T, pull) - ordered_mean(T, -pull)) / (2 * pull)
    assert abs(response * (k_mean - coupling) - 1) < 1e-3
    print(f"coupled, {T:.0f} K: mean displacement = {mean:.5f} nm")
    print(f"  fit through origin = {k_origin:.2f} eV/nm^2")
    print(f"  fit about mean = {k_mean:.1f} eV/nm^2")
    print(f"  uniform-mode stiffness = {k_mean - coupling:.1f} eV/nm^2")

print("checks complete")
```

Output:

```
barrier Eb = 0.100 eV, well position u0 = 0.030 nm
moving mass = 63.996 u
curvature at barrier = -444.4 eV/nm^2
curvature in well = 888.9 eV/nm^2
T = 300 K: kT = 0.02585 eV, <x^2> = 8.2306e-04 nm^2
  k exact = 31.410 eV/nm^2 = 5.032 N/m
  k force fit = 31.537 +- 0.530 eV/nm^2
  k from x^2 = 31.376 +- 0.041 eV/nm^2
  sampled -<xF> = 0.02598 eV
  samples for 1% error, force fit = 2.85e+05
  samples for 1% error, from x^2 = 1.71e+03
  explained fraction of force variance = 0.0405
  one-side fit with intercept = 555.1 eV/nm^2
  centred variational constant = 73.89 eV/nm^2
  sqrt(k/M)/(2 pi) = 1.095 THz
  quantum fit = 33.536 eV/nm^2, 2<K>/kT = 1.0614
T = 700 K: kT = 0.06032 eV, <x^2> = 7.5597e-04 nm^2
  k exact = 79.794 eV/nm^2 = 12.784 N/m
  k force fit = 78.614 +- 0.857 eV/nm^2
  k from x^2 = 80.081 +- 0.160 eV/nm^2
  sampled -<xF> = 0.05922 eV
  samples for 1% error, force fit = 1.15e+05
  samples for 1% error, from x^2 = 4.04e+03
  explained fraction of force variance = 0.1181
  one-side fit with intercept = 471.0 eV/nm^2
  centred variational constant = 150.27 eV/nm^2
  sqrt(k/M)/(2 pi) = 1.746 THz
  quantum fit = 80.770 eV/nm^2, 2<K>/kT = 1.0100
T = 1300 K: kT = 0.11203 eV, <x^2> = 7.5324e-04 nm^2
  k exact = 148.725 eV/nm^2 = 23.828 N/m
  k force fit = 149.327 +- 1.206 eV/nm^2
  k from x^2 = 148.819 +- 0.363 eV/nm^2
  sampled -<xF> = 0.11241 eV
  samples for 1% error, force fit = 6.57e+04
  samples for 1% error, from x^2 = 5.95e+03
  explained fraction of force variance = 0.2215
  one-side fit with intercept = 537.4 eV/nm^2
  centred variational constant = 241.83 eV/nm^2
  sqrt(k/M)/(2 pi) = 2.383 THz
  quantum fit = 149.276 eV/nm^2, 2<K>/kT = 1.0029
uniform sampling to 0.045 nm: k = 155.56 eV/nm^2
lowest level above well bottom = 11.86 meV
tunnel splitting = 7.3e-11 eV
level spacing in well = 5.540 THz
coupling spring = 700 eV/nm^2
mean-field ordering temperature = 3089 K
coupled, 300 K: mean displacement = 0.02913 nm
  fit through origin = 29.85 eV/nm^2
  fit about mean = 1496.6 eV/nm^2
  uniform-mode stiffness = 796.6 eV/nm^2
coupled, 1300 K: mean displacement = 0.02510 nm
  fit through origin = 154.01 eV/nm^2
  fit about mean = 1153.1 eV/nm^2
  uniform-mode stiffness = 453.1 eV/nm^2
checks complete
```
